# Surface energy and charge compensation of Tasker type 3 polar slabs, part 1

(Sections cited here and not found follow in the second part.)

## Planewise sums and the growth with thickness

In Gaussian units the square of a surface charge density has the dimension of energy per volume. An electrostatic energy per area built from charged planes of density $\sigma$ must therefore be $\sigma^2$ times a length. Consider a stack of planes charged alternately $+\sigma$ and $-\sigma$, with gaps that alternate between $R_1$ and $R_2$. The field of a uniformly charged plane does not weaken with distance, so the laterally averaged fields supply no decay length of their own. If each added pair of planes brings the same excess energy, the length in question is proportional to the number $N$ of pairs:

$$
\text{excess energy per area}=\sigma^2\,N R_1\,f(R_1/R_2),
$$

where $f$ is a pure number. The spacing of the ions within a plane is a further length that dimensions alone cannot exclude. It will turn out to enter through terms that do not grow with $N$.

Symmetry also restricts the charge that can stop the growth. Suppose that the interior of a thick slab is to have no mean field, and that this requires the outer positive plane to be reduced from $\sigma$ to $\sigma-\delta$. Since only the laterally averaged fields enter this requirement, the spacing within a plane drops out, and on dimensional grounds $\delta=\sigma g(R_1/c)$, with $c=R_1+R_2$. An outer plane has no field on its vacuum side, so all its flux enters the slab, and the flux in the adjoining $R_1$ gap is that of a charge density $\sigma-\delta$. If the crystal is cut instead so that the outer positive plane adjoins an $R_2$ gap, the same argument holds with $\delta'=\sigma g(R_2/c)$. A positive plane deep inside the field-free crystal sends flux into both gaps, and by Gauss's law the two shares add up to $\sigma$. Hence $(\sigma-\delta)+(\sigma-\delta')=\sigma$, or

$$
g(x)+g(1-x)=1,\qquad g(\tfrac12)=\tfrac12 .
$$

Equal gaps thus demand half a layer of charge. The function $g$ for unequal gaps, the number $f$ and the terms that do not grow require the actual sums.

The model is a slab of rigid point ions, infinite along the planes, with vacuum on both sides and no applied field. For a real sample this describes a thickness much smaller than the lateral size. Planes are numbered $j=0,1,\dots,2N-1$ from the bottom. Plane $j$ lies at height $z_j$ and is a two-dimensional lattice with one ion of charge $q_j$ in each cell of area $A$. Even planes have $q_j=+q$, odd planes $q_j=-q$, and $\sigma=q/A$. Two successive planes $+\sigma,-\sigma$ at the distance $R_1$ form a bilayer; successive bilayers are separated by $R_2$. Such a stack is of Tasker's type 3: its planes are charged and its repeat unit has a dipole moment normal to the surface.

The first task is the potential of one plane of unit charges at $z=0$. Let $\mathbf r$ be the position within the plane, $\mathbf L$ the lattice vectors and $\mathbf G$ the reciprocal vectors. The charge density is

$$
\delta(z)\sum_{\mathbf L}\delta^{(2)}(\mathbf r-\mathbf L)
=\frac{\delta(z)}{A}\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}.
$$

With $\Phi(\mathbf r,z)=\sum_{\mathbf G}\Phi_{\mathbf G}(z)e^{i\mathbf G\cdot\mathbf r}$, Poisson's equation $\nabla^2\Phi=-4\pi\rho$ separates into

$$
\Phi_{\mathbf G}''(z)-G^2\Phi_{\mathbf G}(z)=-\frac{4\pi}{A}\,\delta(z).
$$

For $G\neq0$ the solution that decays on both sides is $Ce^{-G|z|}$. Its slope jumps by $-2GC$ at $z=0$, and this must equal $-4\pi/A$, so $C=2\pi/(AG)$. For $G=0$ the equation gives straight lines whose slope jumps by $-4\pi/A$. Mirror symmetry about the plane shares the jump equally, and $\Phi_0(z)=K-2\pi|z|/A$. Therefore

$$
\Phi(\mathbf r,z)=K-\frac{2\pi}{A}|z|+W(\mathbf r,z),\qquad
W(\mathbf r,z)=\frac{2\pi}{A}\sum_{\mathbf G\neq0}\frac{\cos(\mathbf G\cdot\mathbf r)}{G}\,e^{-G|z|}.
$$

The cosine appears because $\mathbf G$ and $-\mathbf G$ occur together. The constant $K$ diverges when the Coulomb potentials of an infinite plane are added, but it is the same for every plane. In the total energy it is multiplied by $\tfrac12\sum_{i,j}q_iq_j=\tfrac12(\sum_iq_i)^2$, which vanishes for a neutral slab. It may be dropped, provided that it is dropped in the same way from the interaction of an ion with its own plane.

That interaction needs the potential $\Phi_s$ at a lattice site due to all other ions of the plane. Write $1/r=\mathrm{erfc}(\alpha r)/r+\mathrm{erf}(\alpha r)/r$ with any $\alpha>0$. The first part is summed directly over $\mathbf L\neq0$. For the second, use

$$
\frac{\mathrm{erf}(\alpha r)}{r}=\frac{2}{\sqrt\pi}\int_0^\alpha e^{-t^2r^2}dt,\qquad
\sum_{\mathbf L}e^{-t^2L^2}=\frac{\pi}{At^2}\sum_{\mathbf G}e^{-G^2/4t^2},
$$

the latter being Poisson's summation formula. A term with $G\neq0$ becomes, with $u=1/t$,

$$
\frac{2\sqrt\pi}{A}\int_0^\alpha\frac{dt}{t^2}e^{-G^2/4t^2}
=\frac{2\sqrt\pi}{A}\int_{1/\alpha}^\infty e^{-G^2u^2/4}du
=\frac{2\pi}{AG}\,\mathrm{erfc}\!\left(\frac{G}{2\alpha}\right).
$$

The term with $G=0$ diverges at small $t$. With a lower limit $t_0$ it is $(2\sqrt\pi/A)(1/t_0-1/\alpha)$. To identify $K$, evaluate the whole laterally averaged potential at height $z$ with the same lower limit. Integration by parts gives, as $t_0\to0$,

$$
\frac{2\sqrt\pi}{A}\int_{t_0}^\infty\frac{dt}{t^2}e^{-t^2z^2}
\to\frac{2\sqrt\pi}{A}\left(\frac1{t_0}-\sqrt\pi\,|z|\right)
=\frac{2\sqrt\pi}{At_0}-\frac{2\pi}{A}|z| .
$$

So $K=2\sqrt\pi/(At_0)$, and dropping it leaves $-2\sqrt\pi/(A\alpha)$. The sum over all $\mathbf L$ also contains the ion's own smooth part, $\lim_{r\to0}\mathrm{erf}(\alpha r)/r=2\alpha/\sqrt\pi$, which must be subtracted. The result is

$$
\Phi_s=\sum_{\mathbf L\neq0}\frac{\mathrm{erfc}(\alpha L)}{L}
+\frac{2\pi}{A}\sum_{\mathbf G\neq0}\frac{\mathrm{erfc}(G/2\alpha)}{G}
-\frac{2\sqrt\pi}{A\alpha}-\frac{2\alpha}{\sqrt\pi}.
$$

It does not depend on $\alpha$, since $\alpha$ only divides one sum into two. For the triangular lattice, $\Phi_s\sqrt A=-3.921$.

The energy per surface cell is now a sum over planes. An ion and its own plane contribute half of $q_i^2\Phi_s$, because each pair of ions would otherwise count twice; each pair of different planes counts once. If $\boldsymbol\tau_i$ is the lateral position of plane $i$ and $W_{ij}=W(\boldsymbol\tau_i-\boldsymbol\tau_j,z_i-z_j)$,

$$
E=\frac{\Phi_s}{2}\sum_iq_i^2+\sum_{i<j}q_iq_jW_{ij}
-\frac{2\pi}{A}\sum_{i<j}q_iq_j|z_i-z_j| .
$$

The middle term, the corrugation energy, couples planes with a strength that falls exponentially with distance. The last term has long range. With $\sigma_i=q_i/A$, its value per area is

$$
U=-2\pi\sum_{i<j}\sigma_i\sigma_j|z_i-z_j| .
$$

This is the energy of the laterally averaged field $F(z)=2\pi\sum_i\sigma_i\,\mathrm{sgn}(z-z_i)$. To see this, integrate over $-\Lambda<z<\Lambda$, with all planes inside. The product of two sign functions is $-1$ between their planes and $+1$ elsewhere, so its integral is $2\Lambda-2|z_i-z_j|$, and

$$
\int\frac{F^2}{8\pi}dz=\frac{\pi}{2}\sum_{i,j}\sigma_i\sigma_j\left(2\Lambda-2|z_i-z_j|\right)
=-\pi\sum_{i,j}\sigma_i\sigma_j|z_i-z_j|=U .
$$

The part with $\Lambda$ vanishes by neutrality, and the last step uses that each pair occurs twice in the unrestricted sum.

For a neutral slab $F$ is zero outside. Going upward, each plane raises it by $4\pi\sigma_i$. It is therefore $4\pi\sigma$ inside each bilayer and zero between bilayers. There are $N$ gaps of width $R_1$, so the energy and the potential drop from the bottom plane to the top plane are

$$
U_N=\frac{(4\pi\sigma)^2}{8\pi}NR_1=2\pi\sigma^2NR_1,\qquad V_N=4\pi\sigma NR_1 .
$$

A surface energy compares this with the same amount of bulk crystal. Let the mean fields in the two kinds of gap of the infinite crystal be $F_1$ and $F_2$. Crossing a negative plane upward gives $F_2=F_1-4\pi\sigma$. This leaves one constant free, and the usual bulk energy is defined by zero mean field, $F_1R_1+F_2R_2=0$. Inserting $F_2$ gives $F_1c=4\pi\sigma R_2$, so

$$
F_1=\frac{4\pi\sigma R_2}{c},\qquad F_2=-\frac{4\pi\sigma R_1}{c}.
$$

The mean-field energy per bilayer and area is

$$
u_b=\frac{F_1^2R_1+F_2^2R_2}{8\pi}
=\frac{2\pi\sigma^2}{c^2}\left(R_2^2R_1+R_1^2R_2\right)=\frac{2\pi\sigma^2R_1R_2}{c}.
$$

This choice has the least energy at fixed ionic charges and positions. An added uniform field $\bar F$ changes the energy by $\bar F(F_1R_1+F_2R_2)/4\pi+\bar F^2c/8\pi$, and the first term is zero. The slab has precisely such an added field: its average over one repeat distance is $\bar F=4\pi\sigma R_1/c$. The excess per bilayer is

$$
2\pi\sigma^2R_1-u_b=2\pi\sigma^2R_1\left(1-\frac{R_2}{c}\right)
=\frac{2\pi\sigma^2R_1^2}{c}=\frac{\bar F^2c}{8\pi}.
$$

In terms of the dipole moment per volume of a bilayer, $P=\sigma R_1/c$, this is $2\pi P^2c$: the energy of the depolarizing field in the volume of the added bilayer.

The self terms are equal in slab and bulk. The corrugation energy differs because the slab lacks partners outside it. Counted per ion, with half of each pair energy, the difference from $N$ bulk bilayers is $-\tfrac12\sum_{i\,\mathrm{in}}\sum_{j\,\mathrm{out}}q_iq_jW_{ij}$. Let $C$ be the sum of $q_iq_jW_{ij}$ over all bulk pairs separated by one cut through an $R_2$ gap, and $D_N$ the sum over pairs with one partner below and the other above the whole slab. The missing partners below give $-\tfrac12(C-D_N)$, and those above give the same by periodicity. The total is $-C+D_N$.

Dividing the excess by the two faces gives the surface energy

$$
\gamma_N=\frac{\pi\sigma^2R_1^2}{c}\,N+\gamma_0+\frac{D_N}{2A},\qquad \gamma_0=-\frac{C}{2A}.
$$

It is an average over the two faces, which carry opposite charge and cannot be separated by this calculation. The nearest partners in $D_N$ are $Nc+R_2$ apart, so $D_N$ falls off as $e^{-G_1(Nc+R_2)}$, where $G_1$ is the shortest reciprocal vector. The growth is linear, with $f=2\pi R_1/c$ in the notation of the opening argument. As $N$ increases $\gamma_N$ has no limit: the excess is proportional to the volume, and no surface energy in the ordinary sense exists. At fixed ionic positions, repulsion of finite range between the ions cannot cure this, since it adds a constant per face once the slab is thicker than that range. If the gaps are allowed to relax, $R_1$ changes throughout the interior, the coefficient of $N$ changes with it, and the interior is no longer the bulk crystal; the formula above is for planes at their bulk positions.

For rigid ions at their bulk positions, the surface energy of the uncompensated slab thus grows linearly with the number of bilayers, by $\pi\sigma^2R_1^2/c$ for each one added. It remains to find the outer-plane charge that stops this growth for arbitrary gaps, and to apply the result to the rock-salt (111) surface.
